**Two-centre model of 3d and 5d metal–ligand bonds, with CrH⁺ and WH⁺**

The program examines the bound $D\ge\tfrac12[\sqrt{U^2+16t^2}-U]-NK/2$, where $D$ is the bond energy, $t$ the hopping, $U$ the ionic cost, $K$ the mean d–d exchange integral and $N$ the number of spectator d electrons. It asserts that a 4×4 matrix reproduces full Fock-space diagonalization for several parameter sets, and that the first-order exchange loss is $NK/2$. For the real cations it asserts agreement between exchange integrals, radial quadrature and spin-flip energies, and between analytic and numerical overlaps. It also asserts that tungsten has the larger d radius, overlap, hopping and bond energy, and the smaller $K$. The CASSCF bond energies relative to the lower atomic limit are 0.74 eV for CrH⁺ and 1.71 eV for WH⁺. In the model, with $U=8$ eV, replacing chromium's hopping by tungsten's raises $D$ far more than replacing its $K$. With frozen atomic orbitals and one fitted metal hybrid, the division of the molecular bond energies assigns about 0.75 eV of tungsten's 0.97 eV advantage to lower promotion energy. That ranking depends on how the division is made: weighting the separately relaxed d⁵ and d⁴s¹ energies by the hybrid's d and s shares, without their coupling, gives only about 0.23 eV for promotion, and the intrinsic term $B_\chi$ then becomes the largest part. Also, only tungsten's calculation includes relativity, through its effective core potential, so part of the promotion difference may come from this unequal treatment.

## Program and output

```python
"""Why a 5d metal-ligand bond can exceed its 3d analogue.

Result under test: for a high-spin metal with N spectator d electrons,
  D >= B - N*K/2,   B = (sqrt(U^2 + 16 t^2) - U)/2,
where D = bond energy, t = hopping between d-sigma and the ligand orbital,
U = ionic cost, K = mean d-d exchange integral. Larger t and smaller K
both strengthen the bond. The real cases are CrH+ and WH+ (quintet sigma
states), each formed from a d5 cation and a hydrogen atom.
"""
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.constants import physical_constants, e as q_e, N_A
from pyscf import gto, scf, mcscf, fci

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
KJ = q_e * N_A / 1000.0
BASIS = "def2-tzvp"
D_CHANNELS = [20, 21, 22, 23, 24]      # 10*l + m index; 22 is d_z2
N_SPECT = 4


# ---------- two-centre model ----------
def model_matrix(t, U, K, N):
    """Basis: pair singlet, pair triplet, d^2, h^2; zero = free atoms."""
    s0 = N / 2
    g = K * np.sqrt(s0 * (s0 + 1))
    r = np.sqrt(2) * t
    return np.array([[K * N / 2, g, r, r],
                     [g, K * (N / 2 + 1), 0, 0],
                     [r, 0, U, 0],
                     [r, 0, 0, U + K * N]])


def model_bond(t, U, K, N=N_SPECT):
    return -np.linalg.eigvalsh(model_matrix(t, U, K, N))[0]


def no_exchange_bond(t, U):
    return 0.5 * (np.sqrt(U * U + 16 * t * t) - U)


def kron_all(mats):
    out = np.eye(1)
    for m in mats:
        out = np.kron(out, m)
    return out


def fock_space_bond(t, U, K, N):
    """Bond energy from all two-electron states and all spectator spins."""
    low = np.array([[0., 1.], [0., 0.]])
    par, one = np.diag([1., -1.]), np.eye(2)
    c = [kron_all([par] * k + [low] + [one] * (3 - k)) for k in range(4)]
    num = [x.T @ x for x in c]          # d up, d down, h up, h down
    hop = c[0].T @ c[2] + c[1].T @ c[3]
    local = t * (hop + hop.T) + U * (num[0] @ num[1] + num[2] @ num[3])
    d_plus, d_z = c[0].T @ c[1], 0.5 * (num[0] - num[1])
    dim = 2 ** N
    s_plus, s_z = np.zeros((dim, dim)), np.zeros((dim, dim))
    for k in range(N):
        s_plus += kron_all([one] * k + [low] + [one] * (N - k - 1))
        s_z += kron_all([one] * k + [par / 2] + [one] * (N - k - 1))
    dot = (np.kron(d_z, s_z) + 0.5 * np.kron(d_plus, s_plus.T)
           + 0.5 * np.kron(d_plus.T, s_plus))
    ident = np.eye(dim)
    ham = (np.kron(local, ident) + K * N * np.eye(16 * dim)
           - K * (0.5 * N * np.kron(num[0] + num[1], ident) + 2 * dot))
    count = np.diag(np.kron(sum(num), ident))
    keep = np.where(np.abs(count - 2) < 1e-9)[0]
    return -np.linalg.eigvalsh(ham[np.ix_(keep, keep)])[0]


for N in (1, 2, 4):
    for t, U, K in ((0.0, 8., .7), (1.3, 8., .7), (2.5, 5., .4)):
        full = fock_space_bond(t, U, K, N)
        assert abs(full - model_bond(t, U, K, N)) < 1e-9
        assert full >= no_exchange_bond(t, U) - N * K / 2 - 1e-10
    small = 1e-4
    slope = (fock_space_bond(2., 8., small, N)
             - fock_space_bond(2., 8., 0., N)) / small
    assert abs(slope + N / 2) < 2e-3     # first-order exchange loss


# ---------- atoms ----------
def ecp_for(el):
    return {"W": BASIS} if el == "W" else {}


class Cation:
    """Restricted open-shell Hartree-Fock with fixed atomic channels."""

    def __init__(self, el, open_channels):
        self.mol = gto.M(atom=[[el, (0, 0, 0)]], basis=BASIS,
                         ecp=ecp_for(el), charge=1, spin=5, verbose=0)
        mol = self.mol
        self.s = mol.intor("int1e_ovlp")
        self.h = scf.hf.get_hcore(mol)
        n = self.n = self.s.shape[0]
        eri = mol.intor("int2e").reshape(n, n, n, n)
        self.coul = eri.reshape(n * n, n * n)
        self.exch = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
        labels = []
        for b in range(mol.nbas):
            l = mol.bas_angular(b)
            for _ in range(mol.bas_nctr(b)):
                labels += [10 * l + m for m in range(2 * l + 1)]
        self.labels = np.array(labels)
        ns, npp = (3, 2) if el == "Cr" else (1, 1)
        self.doubles = {0: ns, 10: npp, 11: npp, 12: npp}
        self.solve(open_channels)

    def focks(self, da, db):
        n = self.n
        j = (self.coul @ (da + db).ravel()).reshape(n, n)
        ka = (self.exch @ da.ravel()).reshape(n, n)
        kb = (self.exch @ db.ravel()).reshape(n, n)
        return self.h + j - ka, self.h + j - kb

    def energy(self, da, db):
        fa, fb = self.focks(da, db)
        return 0.5 * (np.sum(self.h * (da + db))
                      + np.sum(fa * da) + np.sum(fb * db))

    def orbitals(self, f, open_channels):
        core, opened, virt = [], {}, []
        for ch in np.unique(self.labels):
            ix = np.where(self.labels == ch)[0]
            _, v = eigh(f[np.ix_(ix, ix)], self.s[np.ix_(ix, ix)])
            nd = self.doubles.get(int(ch), 0)
            for k in range(len(ix)):
                col = np.zeros(self.n)
                col[ix] = v[:, k]
                if k < nd:
                    core.append(col)
                elif k == nd and ch in open_channels:
                    opened[int(ch)] = col
                else:
                    virt.append(col)
        order = [opened[ch] for ch in open_channels]
        return np.array(core).T, np.array(order).T, np.array(virt).T

    def solve(self, open_channels):
        s, eye = self.s, np.eye(self.n)
        guess = np.array(scf.hf.init_guess_by_minao(self.mol))
        da = db = guess / 2
        fs, es = [], []
        done = False
        for cycle in range(150):
            fa, fb = self.focks(da, db)
            fc = 0.5 * (fa + fb)
            if cycle == 0:
                f = fc
            else:
                pc, po, pv = db @ s, (da - db) @ s, eye - da @ s
                f = 0.5 * (pc.T @ fc @ pc + po.T @ fc @ po
                           + pv.T @ fc @ pv)
                f = f + po.T @ fb @ pc + po.T @ fa @ pv + pv.T @ fc @ pc
                f = f + f.T
                f = f * (self.labels[:, None] == self.labels[None, :])
                err = f @ (da + db) @ s
                err = err - err.T
                if np.abs(err).max() < 1e-6:
                    done = True
                    break
                fs, es = (fs + [f])[-8:], (es + [err])[-8:]
                m = len(fs)
                if m > 1:
                    b = np.zeros((m + 1, m + 1))
                    b[:m, :m] = [[np.sum(x * y) for y in es] for x in es]
                    scale = b[m - 1, m - 1]
                    b[:m, :m] /= scale
                    b[m, :m] = b[:m, m] = 1
                    rhs = np.zeros(m + 1)
                    rhs[m] = 1
                    w = np.linalg.lstsq(b, rhs, rcond=None)[0][:m]
                    f = sum(x * y for x, y in zip(w, fs))
            self.core, self.open, self.virt = self.orbitals(
                f, open_channels)
            db = self.core @ self.core.T
            da = db + self.open @ self.open.T
        assert done, "atomic calculation did not converge"
        self.da, self.db = da, db
        self.e = self.energy(da, db)

    def exchange(self, a, b):
        p = np.outer(a, b).ravel()
        return p @ self.coul @ p


def radial_data(at):
    """Mean radius and Slater integrals F2, F4 by radial quadrature."""
    r = np.exp(np.linspace(np.log(1e-4), np.log(40.), 8001))
    xyz = np.zeros((len(r), 3))
    xyz[:, 2] = r
    d = at.mol.eval_gto("GTOval_sph", xyz) @ at.open
    p = r**2 * 4 * np.pi / 5 * np.sum(d**2, axis=1)
    assert abs(trapezoid(p, r) - 1) < 1e-4
    slater = []
    for k in (2, 4):
        inner = cumulative_trapezoid(p * r**k, r, initial=0)
        slater.append(2 * trapezoid(p * inner / r**(k + 1), r))
    return trapezoid(p * r, r), slater[0], slater[1]


hyd = gto.M(atom="H 0 0 0", basis=BASIS, spin=1, verbose=0)
e_h, c_h = eigh(scf.hf.get_hcore(hyd), hyd.intor("int1e_ovlp"))
E_H = e_h[0]


# ---------- molecules ----------
def molecule(el, dist):
    return gto.M(atom=[[el, (0, 0, 0)], ["H", (0, 0, dist)]], basis=BASIS,
                 ecp=ecp_for(el), charge=1, spin=4, verbose=0)


def pad_metal(cols):
    return np.vstack([cols, np.zeros((c_h.shape[0], cols.shape[1]))])


def pad_h(cols, n_metal):
    return np.vstack([np.zeros((n_metal, cols.shape[1])), cols])


def run_cas(el, at, dist):
    mol = molecule(el, dist)
    mf = scf.ROHF(mol)
    mf.max_cycle = 1                    # only prepares the integrals
    mf.kernel()
    start = np.hstack([pad_metal(at.core), pad_metal(at.open),
                       pad_h(c_h[:, :1], at.n), pad_metal(at.virt),
                       pad_h(c_h[:, 1:], at.n)])
    s = mol.intor("int1e_ovlp")
    chol = np.linalg.cholesky(start.T @ s @ start)
    start = np.linalg.solve(chol, start.T).T
    mc = mcscf.CASSCF(mf, 6, 6)
    mc.fix_spin_(ss=6)
    mc.conv_tol = 1e-7
    mc.max_cycle_macro = 100
    mc.kernel(start)
    assert mc.converged, "CASSCF did not converge"
    ss = fci.spin_op.spin_square0(np.asarray(mc.ci), 6, mc.nelecas)[0]
    assert abs(ss - 6) < 1e-3
    return mol, mf, mc


def overlap_quadrature(mol, a, b):
    """Overlap of two sigma orbitals in prolate spheroidal coordinates."""
    half = mol.atom_coords()[1, 2] / 2
    x, wx = np.polynomial.legendre.leggauss(120)
    top = 20 / half
    xi, wxi = 1 + top * (x + 1) / 2, wx * top / 2
    X, Y = np.meshgrid(xi, x, indexing="ij")
    rho = half * np.sqrt((X**2 - 1) * (1 - Y**2))
    pts = np.stack([rho, 0 * rho, half * (1 + X * Y)], -1).reshape(-1, 3)
    w = (np.outer(wxi, wx) * (X**2 - Y**2)).ravel() * 2*np.pi * half**3
    ao = mol.eval_gto("GTOval_sph", pts)
    return np.sum(w * (ao @ a) * (ao @ b))


def hopping(at, mol, mf, d_sig, h1s):
    """Hopping in the mean field of the superposed atomic densities."""
    s = mol.intor("int1e_ovlp")
    dm = block_diag(at.da + at.db, np.outer(c_h[:, 0], c_h[:, 0]))
    j, k = mf.get_jk(mol, dm)
    f = mf.get_hcore() + j - k / 2
    core = pad_metal(at.core)
    h = h1s - core @ (core.T @ s @ h1s)
    h = h / np.sqrt(h @ s @ h)
    pair = np.array([d_sig, h]).T
    f2, s2 = pair.T @ f @ pair, pair.T @ s @ pair
    w, v = np.linalg.eigh(s2)
    root = v @ np.diag(w**-0.5) @ v.T
    t = (root @ f2 @ root)[0, 1]
    ov = s2[0, 1]
    formula = (f2[0, 1] - ov * (f2[0, 0] + f2[1, 1]) / 2) / (1 - ov**2)
    assert abs(t - formula) < 1e-9
    return abs(t)


def study(el):
    at = Cation(el, D_CHANNELS)
    at_s = Cation(el, [0, 20, 21, 23, 24])
    out = {}
    rad, f2, f4 = radial_data(at)
    pairs = [at.exchange(at.open[:, i], at.open[:, j])
             for i in range(5) for j in range(i)]
    K = np.mean(pairs)
    assert abs(K - 5 * (f2 + f4) / 98) < 2e-5
    sig = at.open[:, 2]
    spect = np.delete(at.open, 2, axis=1)
    base = at.db + spect @ spect.T

    def pairing_loss(orb):
        """Half the energy needed to flip the spin of orb."""
        q = np.outer(orb, orb)
        return 0.5 * (at.energy(base, at.db + q)
                      - at.energy(base + q, at.db))

    assert abs(pairing_loss(sig) - N_SPECT * K / 2) < 1e-6
    out.update(rad=rad * ANG, f2=f2 * EV, f4=f4 * EV, K=K * EV,
               loss=pairing_loss(sig) * EV, ds=(at_s.e - at.e) * EV)

    scan = np.array([1.5, 1.7, 1.9])
    es = np.array([run_cas(el, at, r)[2].e_tot for r in scan])
    a, b, _ = np.polyfit(scan - 1.7, es - es[1], 2)
    r_e = 1.7 - b / (2 * a)
    assert a > 0 and scan[0] < r_e < scan[-1]
    mol, mf, mc = run_cas(el, at, r_e)
    assert mc.e_tot < es.min() + 2e-4
    d5 = at.e + E_H - mc.e_tot
    low = min(at.e, at_s.e) + E_H - mc.e_tot
    out.update(r=r_e, D=d5 * EV, Dlow=low * EV)

    s = mol.intor("int1e_ovlp")
    d_sig = pad_metal(sig[:, None])[:, 0]
    h1s = pad_h(c_h[:, :1], at.n)[:, 0]
    ov = d_sig @ s @ h1s
    assert abs(ov - overlap_quadrature(mol, d_sig, h1s)) < 1e-4
    s_17 = molecule(el, 1.7).intor("int1e_ovlp")
    out.update(S=abs(ov), S17=abs(d_sig @ s_17 @ h1s),
               t=hopping(at, mol, mf, d_sig, h1s) * EV)

    dm1 = mc.fcisolver.make_rdm1(mc.ci, 6, mc.nelecas)
    occ, u = np.linalg.eigh(dm1)
    assert np.all(np.abs(occ[1:5] - 1) < 0.05)
    bond = mc.mo_coeff[:, mc.ncore:mc.ncore + 6] @ u[:, -1]
    s_orb = at_s.open[:, 0]
    s_orb = s_orb - at.core @ (at.core.T @ at.s @ s_orb)
    s_orb = s_orb / np.sqrt(s_orb @ at.s @ s_orb)
    frag = np.array([d_sig, pad_metal(s_orb[:, None])[:, 0], h1s]).T
    v = frag.T @ s @ bond
    c = np.linalg.solve(frag.T @ s @ frag, v)
    norm = np.hypot(c[0], c[1])
    chi = (c[0] * sig + c[1] * s_orb) / norm
    loss_chi = pairing_loss(chi)
    direct = 0.5 * sum(at.exchange(chi, spect[:, i]) for i in range(4))
    assert abs(loss_chi - direct) < 1e-7
    prom = at.energy(base + np.outer(chi, chi), at.db) - at.e
    chi_mol = pad_metal(chi[:, None])[:, 0]
    out.update(occ=occ[-1], fit=v @ c, dshare=(c[0] / norm)**2,
               Schi=abs(chi_mol @ s @ h1s), Lchi=loss_chi * EV,
               P=prom * EV, B=(d5 + prom + loss_chi) * EV)
    return out


cr, w = study("Cr"), study("W")

rows = [
    ("rad", "mean d radius of M+ (d5), angstrom"),
    ("f2", "Slater integral F2, eV"),
    ("f4", "Slater integral F4, eV"),
    ("K", "mean d-d exchange integral K, eV"),
    ("loss", "exchange loss 2K for a pure d bond, eV"),
    ("ds", "E(d4s1) - E(d5) of M+, eV"),
    ("r", "MH+ bond length, angstrom"),
    ("S", "d-sigma/1s overlap at bond length"),
    ("S17", "d-sigma/1s overlap at 1.70 angstrom"),
    ("t", "hopping |t| at bond length, eV"),
    ("D", "CASSCF bond energy to d5 limit, eV"),
    ("Dlow", "CASSCF bond energy to lower limit, eV"),
    ("occ", "occupation of bonding natural orbital"),
    ("fit", "bond orbital share in d, s, 1s space"),
    ("dshare", "d share of metal hybrid"),
    ("Schi", "hybrid/1s overlap"),
    ("Lchi", "exchange loss of hybrid, eV"),
    ("P", "promotion energy d5 to d4 hybrid, eV"),
    ("B", "intrinsic term B_chi, eV"),
]
print("quantity: Cr | W | W minus Cr")
for key, label in rows:
    print(f"{label}: {cr[key]:.3f} | {w[key]:.3f} | {w[key]-cr[key]:+.3f}")
for name, x in (("CrH+", cr), ("WH+", w)):
    print(f"{name} bond energy to lower limit: {x['Dlow']*KJ:.0f} kJ/mol")

U_MODEL = 8.0
print(f"model ionic cost U (chosen): {U_MODEL:.1f} eV")
results = {}
for tn, tx in (("Cr", cr), ("W", w)):
    b0 = no_exchange_bond(tx["t"], U_MODEL)
    first = b0 - N_SPECT * tx["K"] / 2
    print(f"model B without exchange, t of {tn}: {b0:.3f} eV")
    print(f"model first-order bound B-2K, {tn}: {first:.3f} eV")
    for kn, kx in (("Cr", cr), ("W", w)):
        val = model_bond(tx["t"], U_MODEL, kx["K"])
        results[tn, kn] = val
        print(f"model D with t of {tn}, K of {kn}: {val:.3f} eV")
    assert results[tn, tn] >= first - 1e-10

# The claimed ordering of the two metals
assert w["rad"] > cr["rad"]
assert w["S"] > cr["S"] and w["S17"] > cr["S17"]
assert w["t"] > cr["t"]
assert w["K"] < cr["K"]
assert results["W", "Cr"] > results["Cr", "Cr"]
assert results["Cr", "W"] > results["Cr", "Cr"]
assert w["D"] > cr["D"]
assert w["Dlow"] > cr["Dlow"]
print("all tests passed")
```

Printed output:

```
quantity: Cr | W | W minus Cr
mean d radius of M+ (d5), angstrom: 0.700 | 1.059 | +0.358
Slater integral F2, eV: 8.690 | 6.524 | -2.165
Slater integral F4, eV: 5.369 | 4.237 | -1.132
mean d-d exchange integral K, eV: 0.717 | 0.549 | -0.168
exchange loss 2K for a pure d bond, eV: 1.435 | 1.098 | -0.336
E(d4s1) - E(d5) of M+, eV: 1.168 | -0.400 | -1.569
MH+ bond length, angstrom: 1.690 | 1.769 | +0.080
d-sigma/1s overlap at bond length: 0.181 | 0.281 | +0.100
d-sigma/1s overlap at 1.70 angstrom: 0.180 | 0.292 | +0.112
hopping |t| at bond length, eV: 3.341 | 4.601 | +1.260
CASSCF bond energy to d5 limit, eV: 0.740 | 2.111 | +1.371
CASSCF bond energy to lower limit, eV: 0.740 | 1.711 | +0.970
occupation of bonding natural orbital: 1.938 | 1.946 | +0.008
bond orbital share in d, s, 1s space: 0.966 | 0.967 | +0.001
d share of metal hybrid: 0.599 | 0.602 | +0.003
hybrid/1s overlap: 0.426 | 0.482 | +0.056
exchange loss of hybrid, eV: 1.042 | 0.899 | -0.143
promotion energy d5 to d4 hybrid, eV: 1.082 | -0.068 | -1.150
intrinsic term B_chi, eV: 2.865 | 2.942 | +0.078
CrH+ bond energy to lower limit: 71 kJ/mol
WH+ bond energy to lower limit: 165 kJ/mol
model ionic cost U (chosen): 8.0 eV
model B without exchange, t of Cr: 3.788 eV
model first-order bound B-2K, Cr: 2.353 eV
model D with t of Cr, K of Cr: 2.862 eV
model D with t of Cr, K of W: 3.009 eV
model B without exchange, t of W: 6.033 eV
model first-order bound B-2K, W: 4.935 eV
model D with t of W, K of Cr: 4.947 eV
model D with t of W, K of W: 5.147 eV
all tests passed
```
